# Heavy-hole overlap and alloy scattering in the spherical Luttinger model: a numerical check

```python
"""
Result under test: for spherical Luttinger heavy holes (J = 3/2) and disorder
proportional to the unit matrix in the quartet, the squared overlap, averaged
over the initial and summed over the final doublet, is
    G(theta) = (1 + 3 cos^2 theta)/4.
Its spherical mean is 1/2. For short-range disorder, whose strength does not
depend on the scattering angle, the intraband rate is therefore halved, and
because G is even in cos(theta) the transport rate equals the total
out-scattering rate.
Symbols: g1, g2, g3 Luttinger parameters; x alloy fraction; dU site potential
difference; site_vol volume per alloy site; hh, lh heavy and light holes;
dos is per spin. Hole energies are positive. SI units unless labelled.
"""
from itertools import product
from math import gamma, pi, sqrt, tan, tanh
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

hbar, q_e, m0, kB = sc.hbar, sc.e, sc.m_e, sc.k
rng = np.random.default_rng(4)

# ---------- rough typical inputs, germanium-rich SiGe ----------
g1, g2, g3 = 12.0, 3.8, 5.0
x, dU, a_lat = 0.10, 0.60 * q_e, 0.565e-9
T, split_off, eps_r = 300.0, 0.28 * q_e, 16.0
p_holes = n_imp = 1e22
D_ac, c_long = 4.6 * q_e, 1.3e11
D_op, E_op, rho = 90 * q_e / 1e-9, 0.037 * q_e, 5300.0
g_sph = (2 * g2 + 3 * g3) / 5
site_vol = a_lat**3 / 8

# ---------- spin-3/2 matrices and band solver ----------
Jz = np.diag([1.5, 0.5, -0.5, -1.5]).astype(complex)
Jp = np.diag([sqrt(3), 2, sqrt(3)], 1).astype(complex)
J = np.array([(Jp + Jp.conj().T) / 2, (Jp - Jp.conj().T) / 2j, Jz])


def luttinger(k, c1, c2, c3):
    """Hole Hamiltonian in units hbar^2/(2 m0), for an array of k vectors."""
    k2 = np.sum(k**2, axis=1)
    H = (c1 + 2.5 * c2) * k2[:, None, None] * np.eye(4)
    for i in range(3):
        H = H - 2 * c2 * (k[:, i]**2)[:, None, None] * (J[i] @ J[i])
        for j in range(i):
            anti = J[i] @ J[j] + J[j] @ J[i]
            H = H - 2 * c3 * (k[:, i] * k[:, j])[:, None, None] * anti
    return H


def bands(k, pars):
    """Energies (hh, lh) and doublet projectors."""
    ev, vec = np.linalg.eigh(luttinger(k, *pars))
    proj = [vec[:, :, s:s + 2] @ vec[:, :, s:s + 2].conj().transpose(0, 2, 1)
            for s in (0, 2)]
    return ev[:, ::2], proj


def overlap(c):
    return (1 + 3 * c**2) / 4


def angular_mean(f, points=None):
    return quad(f, -1, 1, points=points, limit=300)[0] / 2


sph = (g1, g_sph, g_sph)
cub = (g1, g2, g3)

# ---------- overlap from eigenvectors and from spin rotation ----------
n1, n2 = rng.normal(size=(2, 40, 3))
n1 /= np.linalg.norm(n1, axis=1)[:, None]
n2 /= np.linalg.norm(n2, axis=1)[:, None]
cosines = np.sum(n1 * n2, axis=1)
e1, P1 = bands(n1, sph)
e2, P2 = bands(n2, sph)
assert np.allclose(e1, [g1 - 2 * g_sph, g1 + 2 * g_sph])


def half_trace(A, B):
    return np.einsum('nab,nba->n', A, B).real / 2


assert np.allclose(half_trace(P1[0], P2[0]), overlap(cosines), atol=1e-10)
assert np.allclose(half_trace(P1[1], P2[1]), overlap(cosines), atol=1e-10)
assert np.allclose(half_trace(P1[0], P2[1]), 0.75 * (1 - cosines**2), atol=1e-10)
nJ = np.einsum('ni,iab->nab', n1, J)
assert np.allclose(P1[0], (nJ @ nJ - np.eye(4) / 4) / 2, atol=1e-10)
for theta in (0.3, 1.1, 2.5):
    U = expm(-1j * theta * J[1])
    assert abs(abs(U[0, 0])**2 - np.cos(theta / 2)**6) < 1e-12
    assert abs(abs(U[3, 0])**2 - np.sin(theta / 2)**6) < 1e-12

# ---------- Luttinger form from p orbitals with spin-orbit coupling ----------
levi = np.zeros((3, 3, 3))
for i, j, l in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, l], levi[i, l, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(-1j * levi[i], pauli[i] / 2) for i in range(3))
ls_val, ls_vec = np.linalg.eigh(LS)
quartet = ls_vec[:, ls_val > 0]


def orbital6(k, c1, c2, c3):
    M = 6 * c3 * np.outer(k, k)
    M[np.diag_indices(3)] = (c1 - 2 * c2) * (k @ k) + 6 * c2 * k**2
    return np.kron(M, np.eye(2))


for k in n1[:5]:
    low = np.linalg.eigvalsh(quartet.conj().T @ orbital6(k, *cub) @ quartet)
    assert np.allclose(low, np.linalg.eigvalsh(luttinger(k[None], *cub)[0]))

# ---------- disorder average by enumeration of all occupations ----------
sites, q_vec, frac = rng.normal(size=(10, 3)), np.array([0.7, -1.2, 0.4]), 0.3
phase = np.exp(1j * sites @ q_vec)
mean_sq = 0.0
for occ in product((0, 1), repeat=10):
    occ = np.array(occ)
    prob = frac**occ.sum() * (1 - frac)**(10 - occ.sum())
    mean_sq += prob * abs(np.sum((occ - frac) * phase))**2
assert abs(mean_sq - 10 * frac * (1 - frac)) < 1e-10

# ---------- density of states by counting box states ----------
m_hh, m_lh = m0 / (g1 - 2 * g_sph), m0 / (g1 + 2 * g_sph)


def dos(E, m):
    return (2 * m)**1.5 * np.sqrt(np.maximum(E, 0)) / (4 * pi**2 * hbar**3)


box = 150e-9
ax = np.arange(-40, 41)
r2 = ax[:, None, None]**2 + ax[None, :, None]**2 + ax[None, None, :]**2
count = np.sum((r2 > 25**2) & (r2 <= 38**2))
E_lo, E_hi = [(hbar * 2 * pi * r / box)**2 / (2 * m_hh) for r in (25, 38)]
integral = quad(lambda u: dos(u * q_e, m_hh) * q_e, E_lo / q_e, E_hi / q_e)[0]
assert abs(integral * box**3 / count - 1) < 5e-3

# ---------- coupled hh-lh Boltzmann equation on a direction grid ----------
cz, wz = np.polynomial.legendre.leggauss(16)
phi = 2 * pi * (np.arange(32) + 0.5) / 32
C, F = np.meshgrid(cz, phi, indexing='ij')
S = np.sqrt(1 - C**2)
dirs = np.stack([S * np.cos(F), S * np.sin(F), C], -1).reshape(-1, 3)
wts = np.repeat(wz / 64, 32)
axis_op = np.einsum('ni,iab->nab', dirs, J)
axis_op = axis_op @ axis_op - 1.25 * np.eye(4)
proj_g = np.sum(wts * half_trace(luttinger(dirs, *cub), axis_op)) * 2 / -8
assert abs(proj_g - g_sph) < 1e-9


def boltzmann(pars, tilt):
    """tilt adds an angle-dependent factor 1 + tilt*cos(theta) to the disorder."""
    eps, P = bands(dirs, pars)
    h = 1e-4
    grad = np.stack([(bands(dirs + h * u, pars)[0] - bands(dirs - h * u, pars)[0])
                     / (2 * h) for u in np.eye(3)], -1)
    dens = (eps**-1.5 * wts[:, None]).T.ravel()
    vz = (grad[:, :, 2] / np.sqrt(eps)).T.ravel()
    flat = np.concatenate(P).reshape(-1, 16)
    nn = np.tile(dirs @ dirs.T, (2, 2))
    K = (flat @ flat.conj().T).real / 2 * (1 + tilt * nn)
    out = K @ dens
    coll = np.diag(out) - K * dens[None, :] + dens[None, :]
    shift = np.linalg.solve(coll, vz)
    misfit = np.max(abs(out * shift - vz)) / np.max(abs(vz))
    M = len(dirs)
    hh_share = (K[:M, :M] @ dens[:M]) / dens[:M].sum()
    drive = np.sum(eps**-2.5 * np.sum(grad**2, -1) / 4 * wts[:, None])
    return out / dens.sum(), hh_share, misfit, dens[:M].sum(), dens.sum(), drive


res_s, res_c = boltzmann(sph, 0.0), boltzmann(cub, 0.0)
for res in (res_s, res_c):
    assert np.max(abs(res[0] - 0.5)) < 2e-4
    assert np.max(abs(res[1] - 0.5)) < 2e-4
    assert res[2] < 1e-6
control = boltzmann(sph, 0.5)[2]
assert control > 0.03
assert abs(res_s[5] - np.sum(e1[0]**-0.5)) < 1e-6
warp_dos = res_c[3] / res_s[3]
warp_mu = (res_c[5] / res_c[4]**2) / (res_s[5] / res_s[4]**2)
eps_c, P_c = bands(dirs, cub)
ov_c = np.einsum('ab,nba->n', P_c[0][0], P_c[0]).real / 2
warp_overlap = np.max(abs(ov_c - overlap(dirs @ dirs[0])))
assert warp_overlap > 1e-3

# ---------- rates of the example at E = kT ----------
kT = kB * T
strength = x * (1 - x) * dU**2 * site_vol
pref = 2 * pi / hbar * strength
r_scalar = pref * dos(kT, m_hh)
r_intra = r_scalar * angular_mean(overlap)
r_intra_tr = r_scalar * angular_mean(lambda c: (1 - c) * overlap(c))
r_inter = pref * dos(kT, m_lh) * angular_mean(lambda c: 1 - overlap(c))
r_total = r_intra + r_inter
assert abs(r_intra / r_scalar - 0.5) < 1e-12
assert abs(r_intra_tr / r_intra - 1) < 1e-12


def half_dos(E):
    return (dos(E, m_hh) + dos(E, m_lh)) / 2


assert abs(pref * half_dos(kT) / r_total - 1) < 1e-12

# ---------- mobilities ----------
def rate(E, temp, phonons):
    r = pref * half_dos(E)
    if phonons:
        occ = 1 / np.expm1(E_op / (kB * temp))
        r += 2 * pi / hbar * D_ac**2 * kB * temp / c_long * half_dos(E)
        r += pi * D_op**2 * hbar / (rho * E_op) * (
            occ * half_dos(E + E_op) + (occ + 1) * half_dos(E - E_op))
    return r


def mean_tau(temp, phonons):
    t = kB * temp
    f = lambda u: u**1.5 * np.exp(-u) / rate(u * t, temp, phonons)
    return quad(f, 0, 40, points=[E_op / t], limit=300)[0] / gamma(2.5)


tau_avg = mean_tau(T, False)
assert abs(tau_avg * r_total * gamma(2.5) - 1) < 1e-6
mu_hh, mu_lh = q_e * tau_avg / m_hh, q_e * tau_avg / m_lh
num = quad(lambda u: dos(u * kT, m_hh) * np.exp(-u) * 2 * u * kT / (3 * m_hh)
           / rate(u * kT, T, False) / 1e44, 0, 40)[0]
den = quad(lambda u: dos(u * kT, m_hh) * np.exp(-u) / 1e44, 0, 40)[0]
assert abs(q_e / kT * num / den / mu_hh - 1) < 1e-6
mu_scalar = q_e / (m_hh * r_scalar * gamma(2.5))
f_lh = m_lh**1.5 / (m_hh**1.5 + m_lh**1.5)
inv_mass = (1 - f_lh) / m_hh + f_lh / m_lh
mu_mix = q_e * tau_avg * inv_mass
mu_ph = q_e * mean_tau(T, True) * inv_mass
mu77 = q_e * mean_tau(77.0, False) * inv_mass
mu77_ph = q_e * mean_tau(77.0, True) * inv_mass

# ---------- sizes of neglected effects ----------
k_hh = sqrt(2 * m_hh * kT) / hbar
unit = hbar**2 / (2 * m0)
so_part = split_off * 2 / 3 * (np.eye(6) / 2 - LS)


def lh_six(k):
    ev, vec = np.linalg.eigh(unit * orbital6(np.array([0, 0, k]), *sph) + so_part)
    weight = np.sum(abs(quartet.conj().T @ vec[:, 2:4])**2) / 2
    return ev[2], weight


k_lh = sqrt(2 * m_lh * kT) / hbar
k6 = brentq(lambda s: lh_six(s * k_lh)[0] / kT - 1, 0.5, 3) * k_lh
slope = (lh_six(1.001 * k6)[0] - lh_six(0.999 * k6)[0]) / (0.002 * k6)
lh_factor = lh_six(k6)[1] * k6**2 / (2 * pi**2 * slope) / dos(kT, m_lh)
so_change = (r_intra + r_inter * lh_factor) / r_total - 1

eps = eps_r * sc.epsilon_0
qs2 = q_e**2 * p_holes / (eps * kT)
coul = lambda c: overlap(c) * (q_e**2 / eps / (2 * k_hh**2 * (1 - c) + qs2))**2
scale = coul(1.0)
pts = [0.9, 0.99, 0.999]
imp_pref = 2 * pi / hbar * n_imp * dos(kT, m_hh) * scale
imp_tot = imp_pref * angular_mean(lambda c: coul(c) / scale, pts)
imp_tr = imp_pref * angular_mean(lambda c: (1 - c) * coul(c) / scale, pts)
assert imp_tr < 0.5 * imp_tot

radius = (3 * site_vol / (4 * pi))**(1 / 3)


def form2(c):
    y = k_hh * sqrt(2 * (1 - c)) * radius
    return (3 * (np.sin(y) - y * np.cos(y)) / y**3)**2 if y > 1e-3 else 1.0


range_tot = angular_mean(lambda c: overlap(c) * form2(c))
range_ratio = angular_mean(lambda c: (1 - c) * overlap(c) * form2(c)) / range_tot
y = sqrt(2 * m_hh * dU) / hbar * radius
born_att = ((tan(y) / y - 1) / (y**2 / 3))**2
born_rep = ((1 - tanh(y) / y) / (y**2 / 3))**2

N_v = 2 * (kT / (2 * pi * hbar**2))**1.5 * (m_hh**1.5 + m_lh**1.5)
fermi_half = lambda eta: quad(lambda u: sqrt(u) / (np.exp(u - eta) + 1), 0, 60)[0]
eta = brentq(lambda s: N_v * 2 / sqrt(pi) * fermi_half(s) / p_holes - 1, -15, 5)
degen = np.log1p(np.exp(eta)) / (1.5 * fermi_half(eta)) * gamma(2.5) - 1

# ---------- output ----------
ps, cm = 1e-12, 1e4
print(f"Luttinger g1, g2, g3 (rough): {g1:.1f}, {g2:.1f}, {g3:.1f}")
print(f"spherical average g: {g_sph:.2f}")
print(f"hh mass, lh mass: {m_hh/m0:.3f}, {m_lh/m0:.4f} m0")
print(f"silicon fraction x: {x:.2f};  temperature: {T:.0f} K")
print(f"site potential difference dU (rough): {dU/q_e:.2f} eV")
print(f"lattice constant: {a_lat*1e9:.3f} nm; site volume: {site_vol*1e27:.4f} nm^3")
print(f"kT: {kT/q_e*1e3:.2f} meV")
print(f"disorder strength x(1-x)dU^2*volume: {strength/q_e**2*1e27:.3e} eV^2 nm^3")
print(f"hh dos per spin at kT: {dos(kT, m_hh)*q_e*1e-27:.4f} 1/(eV nm^3)")
print(f"lh dos per spin at kT: {dos(kT, m_lh)*q_e*1e-27:.5f} 1/(eV nm^3)")
for deg in (0, 45, 90, 135, 180):
    print(f"overlap at {deg} deg: {overlap(np.cos(np.radians(deg))):.3f}")
print(f"spherical mean of overlap: {angular_mean(overlap):.4f}")
print(f"rate at kT, scalar band (no overlap): {r_scalar*ps:.4f} 1/ps")
print(f"rate at kT, hh to hh: {r_intra*ps:.4f} 1/ps")
print(f"transport rate at kT, hh to hh: {r_intra_tr*ps:.4f} 1/ps")
print(f"rate at kT, hh to lh: {r_inter*ps:.4f} 1/ps")
print(f"total rate at kT, hh or lh: {r_total*ps:.4f} 1/ps")
print(f"Boltzmann misfit, spherical: {res_s[2]:.1e}; warped: {res_c[2]:.1e}")
print(f"Boltzmann misfit, angle-dependent control: {control:.3f}")
print(f"mean relaxation time: {tau_avg/ps:.3f} ps")
print(f"alloy mobility, hh, scalar band: {mu_scalar*cm:.0f} cm2/Vs")
print(f"alloy mobility, hh, full: {mu_hh*cm:.0f} cm2/Vs")
print(f"alloy mobility, lh, full: {mu_lh*cm:.0f} cm2/Vs")
print(f"fraction of holes in lh band: {100*f_lh:.2f} %")
print(f"alloy mobility, all holes, 300 K: {mu_mix*cm:.0f} cm2/Vs")
print(f"acoustic potential (rough): {D_ac/q_e:.1f} eV; modulus: {c_long/1e9:.0f} GPa")
print(f"optical coupling (rough): {D_op/q_e*1e-9:.0f} eV/nm")
print(f"optical phonon: {E_op/q_e*1e3:.0f} meV; mass density: {rho:.0f} kg/m^3")
print(f"mobility with phonons, 300 K: {mu_ph*cm:.0f} cm2/Vs")
print(f"alloy mobility, all holes, 77 K: {mu77*cm:.0f} cm2/Vs")
print(f"mobility with phonons, 77 K: {mu77_ph*cm:.0f} cm2/Vs")
print(f"warping: hh dos ratio warped/spherical: {warp_dos:.3f}")
print(f"warping: alloy mobility ratio warped/spherical: {warp_mu:.3f}")
print(f"warping: largest change of overlap, one initial k: {warp_overlap:.3f}")
print(f"split-off energy (rough): {split_off/q_e:.2f} eV")
print(f"split-off (no warping): hh-to-lh rate factor at kT: {lh_factor:.3f}")
print(f"split-off (no warping): change of total hh rate at kT: {100*so_change:.2f} %")
print(f"hole and impurity density: {p_holes*1e-6:.0e} 1/cm^3; eps_r: {eps_r:.0f}")
print(f"impurity total rate at kT, hh to hh (Born, rough here): {imp_tot*ps:.3f} 1/ps")
print(f"impurity transport rate at kT, hh to hh (Born, rough here): {imp_tr*ps:.4f} 1/ps")
print(f"Fermi statistics: mobility change: {100*degen:.3f} %")
print(f"site radius: {radius*1e9:.3f} nm; hh wavenumber at kT: {k_hh*1e-9:.3f} 1/nm")
print(f"finite range: hh-to-hh rate factor: {2*range_tot:.4f}")
print(f"finite range: transport/total ratio: {range_ratio:.4f}")
print(f"beyond Born, attractive site (full dU, hh mass only, zero energy): rate factor {born_att:.3f}")
print(f"beyond Born, repulsive site (full dU, hh mass only, zero energy): rate factor {born_rep:.3f}")
print(f"broadening hbar*rate at kT: {hbar*r_total/q_e*1e3:.3f} meV")
print(f"hh-lh splitting at lh wavenumber: {kT*(1-m_lh/m_hh)/q_e*1e3:.1f} meV")
print("done: every assertion held")
```

It prints:

```
Luttinger g1, g2, g3 (rough): 12.0, 3.8, 5.0
spherical average g: 4.52
hh mass, lh mass: 0.338, 0.0475 m0
silicon fraction x: 0.10;  temperature: 300 K
site potential difference dU (rough): 0.60 eV
lattice constant: 0.565 nm; site volume: 0.0225 nm^3
kT: 25.85 meV
disorder strength x(1-x)dU^2*volume: 7.305e-04 eV^2 nm^3
hh dos per spin at kT: 0.1075 1/(eV nm^3)
lh dos per spin at kT: 0.00567 1/(eV nm^3)
overlap at 0 deg: 1.000
overlap at 45 deg: 0.625
overlap at 90 deg: 0.250
overlap at 135 deg: 0.625
overlap at 180 deg: 1.000
spherical mean of overlap: 0.5000
rate at kT, scalar band (no overlap): 0.7499 1/ps
rate at kT, hh to hh: 0.3749 1/ps
transport rate at kT, hh to hh: 0.3749 1/ps
rate at kT, hh to lh: 0.0198 1/ps
total rate at kT, hh or lh: 0.3947 1/ps
Boltzmann misfit, spherical: 5.1e-14; warped: 6.8e-14
Boltzmann misfit, angle-dependent control: 0.114
mean relaxation time: 1.906 ps
alloy mobility, hh, scalar band: 5223 cm2/Vs
alloy mobility, hh, full: 9922 cm2/Vs
alloy mobility, lh, full: 70526 cm2/Vs
fraction of holes in lh band: 5.01 %
alloy mobility, all holes, 300 K: 12960 cm2/Vs
acoustic potential (rough): 4.6 eV; modulus: 130 GPa
optical coupling (rough): 90 eV/nm
optical phonon: 37 meV; mass density: 5300 kg/m^3
mobility with phonons, 300 K: 3583 cm2/Vs
alloy mobility, all holes, 77 K: 25580 cm2/Vs
mobility with phonons, 77 K: 20217 cm2/Vs
warping: hh dos ratio warped/spherical: 1.112
warping: alloy mobility ratio warped/spherical: 0.961
warping: largest change of overlap, one initial k: 0.094
split-off energy (rough): 0.28 eV
split-off (no warping): hh-to-lh rate factor at kT: 1.097
split-off (no warping): change of total hh rate at kT: 0.49 %
hole and impurity density: 1e+16 1/cm^3; eps_r: 16
impurity total rate at kT, hh to hh (Born, rough here): 32.452 1/ps
impurity transport rate at kT, hh to hh (Born, rough here): 0.1614 1/ps
Fermi statistics: mobility change: -0.028 %
site radius: 0.175 nm; hh wavenumber at kT: 0.479 1/nm
finite range: hh-to-hh rate factor: 0.9972
finite range: transport/total ratio: 0.9987
beyond Born, attractive site (full dU, hh mass only, zero energy): rate factor 1.145
beyond Born, repulsive site (full dU, hh mass only, zero energy): rate factor 0.881
broadening hbar*rate at kT: 0.260 meV
hh-lh splitting at lh wavenumber: 22.2 meV
done: every assertion held
```
